**Smoothed subband count in a triangular well: numerical tests**

For a potential $eFz$ with a hard wall at $z=0$, the smoothed number of levels below $E$ is $\frac{2}{3\pi}\varepsilon^{3/2}-\frac14-\frac{5}{48\pi}\varepsilon^{-3/2}+\dots$, where $\varepsilon=E/E_0$ and $E_0=[(eF\hbar)^2/2m]^{1/3}$. The program asserts that the continuous Airy phase counts independently diagonalized levels and that Gaussian averages of the staircase follow the formula once the curvature bias is included. It also asserts the size of the ripple left by a narrow window, the small-time heat trace, and the level shift caused by a barrier of finite height. In the mirror well without a wall, the odd and even states give constants of −0.249 and +0.251, equal to −1/4 and +1/4 within the grid error of about 0.001, which ties the quarter to the wall. For rough Ga2O3 parameters at 0.3 MV/cm, the classical count below 0.40 eV is 4.851, the smooth count is 4.600 and the staircase reads 5. The output also sizes neglected effects: wall penetration and depletion curvature each change the count by about +0.17, comparable to the quarter itself.

## Check in Python

```python
"""Smoothed number of subbands below energy E in a triangular well.

Result under test: for V = e F z (z > 0) with a hard wall at z = 0,
    N_smooth = (2/(3 pi)) eps**1.5 - 1/4 - (5/(48 pi)) eps**-1.5 + ...
eps = E/E0, E0 = ((e F hbar)**2/(2 m))**(1/3), length l = E0/(e F).
Scaled Hamiltonian: -d2/dx2 + x.  sigma: Gaussian averaging width / E0.
The example uses eV and nm; its Ga2O3 parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, ndtr

pi = np.pi


def classical(eps):
    return 2 * eps**1.5 / (3 * pi)


def smooth_formula(eps):
    return classical(eps) - 0.25 - 5 / (48 * pi) * eps**-1.5


def gaussian_count(levels, energy, width):
    """Staircase convolved with a normalized Gaussian in energy."""
    return np.sum(ndtr((energy - levels) / width))


def grid_levels(potential, step, kinetic, top):
    """Finite-difference levels below top, zero value beyond both ends."""
    diagonal = 2 * kinetic / step**2 + potential
    off = np.full(len(potential) - 1, -kinetic / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='v', select_range=(0.0, top))


# ---------- general tests in scaled units ----------
zeros = -ai_zeros(2000)[0]
assert np.all(np.diff(zeros) > 0)

# Mirror well |x|: odd states are the hard-wall states.
step = 0.01
x = step * np.arange(-3200, 3201)
mirror = grid_levels(np.abs(x), step, 1.0, 25.0)
even, odd = mirror[0::2], mirror[1::2]
assert np.max(np.abs(odd - zeros[:len(odd)])) < 0.02  # grid error ~ step^2

# Continuous Airy phase counts the independently diagonalized levels.
eps_grid = np.linspace(0, 60, 6001)
ai, _, bi, _ = airy(-eps_grid)
phase = np.unwrap(np.arctan2(ai, bi))
assert abs(phase[0] - pi / 6) < 1e-12
midpoints = (odd[1:] + odd[:-1]) / 2
phase_counts = np.floor(np.interp(midpoints, eps_grid, phase) / pi)
assert np.array_equal(phase_counts, np.arange(1, len(odd)))
far = eps_grid >= 10
phase_error = np.max(np.abs(phase[far] / pi - 0.5
                            - smooth_formula(eps_grid[far])))
assert phase_error < 1e-5

# Classical term from the phase-space integral.
area_count = quad(lambda s: np.sqrt(20.0 - s), 0, 20.0)[0] / pi
assert abs(area_count - classical(20.0)) < 1e-7

# Gaussian averages of the true staircase, with the curvature bias.
gauss_rows = []
for eps, sigma in ((30.0, 0.6), (100.0, 0.4)):
    bias = sigma**2 / (4 * pi * np.sqrt(eps))
    found = gaussian_count(zeros, eps, sigma)
    assert abs(found - smooth_formula(eps) - bias) < 1e-3
    gauss_rows.append((eps, sigma, found - classical(eps), bias))

# Too narrow a window leaves an oscillation of predicted amplitude.
narrow = 0.15
sweep = np.linspace(49.5, 50.5, 1001)
ripple = np.array([gaussian_count(zeros, s, narrow) - smooth_formula(s)
                   - narrow**2 / (4 * pi * np.sqrt(s)) for s in sweep])
ripple_found = (ripple.max() - ripple.min()) / 2
ripple_formula = np.exp(-2 * narrow**2 * 50.0) / pi
assert abs(ripple_found / ripple_formula - 1) < 0.05

# The quarter comes from the wall: odd -1/4, even +1/4, sum zero.
eps, sigma = 20.0, 0.5
bias = sigma**2 / (4 * pi * np.sqrt(eps))
odd_constant = gaussian_count(odd, eps, sigma) - classical(eps) - bias
even_constant = gaussian_count(even, eps, sigma) - classical(eps) - bias
assert abs(odd_constant + 0.25) < 0.01
assert abs(even_constant - 0.25) < 0.01
assert abs(odd_constant + even_constant) < 0.015

# Heat trace and the image term of the free half-line kernel.
t = 0.1
trace_constant = np.sum(np.exp(-t * zeros)) - t**-1.5 / (2 * np.sqrt(pi))
trace_formula = -0.25 + 5 * t**1.5 / (24 * np.sqrt(pi))
assert abs(trace_constant - trace_formula) < 1e-4
image = -quad(lambda s: np.exp(-s * s / t) / np.sqrt(4 * pi * t),
              0, 10 * np.sqrt(t))[0]
assert abs(image + 0.25) < 1e-8

# ---------- Ga2O3 example: rough inputs ----------
mass, mass_oxide = 0.28, 0.25       # electron masses
field_MVcm = 0.3
energy = 0.40                       # eV, counting energy
width = 0.035                       # eV, Gaussian averaging width
barrier = 1.5                       # eV, Al2O3 conduction-band offset
oxide_nm = 20.0
perm, perm_oxide, perm_inf = 10.0, 9.0, 3.6
acceptors_cm3 = 1e17
sheet_cm2 = 2e10
gap = 4.8                           # eV
phonon = 0.044                      # eV
mobility_cm2 = 100.0
mass_spread = 0.05                  # relative anisotropy
breakdown_MVcm = 8.0
temperature = 300.0

slope = field_MVcm * 0.1            # eV/nm
free_kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
kinetic = free_kinetic / mass       # hbar^2/(2m), eV nm^2
E0 = (kinetic * slope**2)**(1 / 3)
length = E0 / slope
eps = energy / E0
levels = E0 * zeros
stair = int(np.sum(levels < energy))
count0 = classical(eps)
count1 = smooth_formula(eps)
averaged = gaussian_count(levels, energy, width)
window_bias = (width / E0)**2 / (4 * pi * np.sqrt(eps))
assert abs(averaged - count1 - window_bias) < 1e-3
density = np.sqrt(eps) / (pi * E0)  # levels per eV

dz = 0.02
z = dz * np.arange(1, 2500)
flat_levels = grid_levels(slope * z, dz, kinetic, 0.8)
assert np.max(np.abs(flat_levels[:6] - levels[:6])) < 1e-4

# Penetrable wall: match wave and current at the oxide boundary.


def mismatch(scaled):
    decay = np.sqrt((barrier - scaled * E0) * mass_oxide / free_kinetic)
    value, derivative, _, _ = airy(-scaled)
    return derivative - mass / mass_oxide * decay * length * value


def wall_shift(e):
    return np.arctan(np.sqrt(mass_oxide / mass * e / (barrier - e))) / pi


scan = np.linspace(0.5, 10.0, 951)
signs = np.array([mismatch(s) for s in scan])
leaky = np.array([brentq(mismatch, scan[i], scan[i + 1])
                  for i in range(len(scan) - 1)
                  if signs[i] * signs[i + 1] < 0])
leaky_index = classical(leaky) + 0.25 + wall_shift(leaky * E0)
assert len(leaky) >= 5
assert np.max(np.abs(leaky_index - np.arange(1, len(leaky) + 1))) < 0.02
change_wall = wall_shift(energy)

# Depletion charge bends the potential: V = slope*(z - z^2/(2W)).
depletion = (perm * const.epsilon_0 * field_MVcm * 1e8
             / (const.e * acceptors_cm3 * 1e6) * 1e9)
bending = slope * depletion / 2
turning = depletion * (1 - np.sqrt(1 - energy / bending))


def bent(s):
    return slope * (s - s * s / (2 * depletion))


change_bent = quad(lambda s: np.sqrt(max(energy - bent(s), 0) / kinetic),
                   0, turning)[0] / pi - count0
bent_levels = grid_levels(bent(z), dz, kinetic, 0.8)
bent_found = (gaussian_count(bent_levels, energy, width)
              - gaussian_count(flat_levels, energy, width))
assert abs(bent_found - change_bent) < 0.01

# Further neglected effects, as changes of the count at this energy.
extra_field = const.e * sheet_cm2 * 1e4 / (perm * const.epsilon_0) / 1e8
change_charge = count0 * (field_MVcm / (field_MVcm + extra_field) - 1)
nonparabolic = (1 - mass)**2 / gap


def wave_number(s):
    k_energy = max(energy - slope * s, 0)
    return np.sqrt(k_energy * (1 + nonparabolic * k_energy) / kinetic)


change_band = quad(wave_number, 0, energy / slope)[0] / pi - count0
change_mass = count0 * (np.sqrt(1 + mass_spread) - 1)
rydberg = const.value('Rydberg constant times hc in eV')
coupling = (1 / perm_inf - 1 / perm) * np.sqrt(rydberg * mass / phonon)
change_polaron = count0 * (np.sqrt(1 + coupling / 6) - 1)
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9   # eV nm
mean_z = 2 * energy / (3 * slope)
image_energy = (coulomb * (perm - perm_oxide)
                / (4 * perm * (perm + perm_oxide) * mean_z))
change_image = -density * image_energy

oxide_slope = slope * perm / perm_oxide
assert barrier - energy - oxide_slope * oxide_nm > 0
action = 2 * quad(lambda s: np.sqrt((barrier - energy - oxide_slope * s)
                                    * mass_oxide / free_kinetic),
                  0, oxide_nm)[0]
thermal = const.k * temperature / const.e
states = mass * const.m_e / (pi * const.hbar**2) * const.e * 1e-4
filling = sheet_cm2 / (states * thermal)
broadening = const.hbar / (mass * const.m_e * mobility_cm2 * 1e-4)

# ---------- output ----------
print("GENERAL TESTS (scaled units)")
print(f"Max count error of phase series, eps>=10: {phase_error:.1e}")
for e_row, s_row, constant, bias_row in gauss_rows:
    print(f"eps={e_row:.0f}, sigma={s_row:.1f}: average-classical "
          f"{constant:.4f}, bias {bias_row:.4f}")
print(f"Ripple eps=50 sigma=0.15: {ripple_found:.4f}, "
      f"formula {ripple_formula:.4f}")
print(f"Mirror well, odd constant: {odd_constant:.3f}")
print(f"Mirror well, even constant: {even_constant:.3f}")
print(f"Heat trace minus classical, t=0.1: {trace_constant:.5f}")
print(f"Heat trace formula, t=0.1: {trace_formula:.5f}")
print(f"Image-term integral: {image:.5f}")
print("GA2O3 EXAMPLE (rough inputs)")
print(f"Mass {mass} m_e, oxide mass {mass_oxide} m_e")
print(f"Field: {field_MVcm} MV/cm; temperature: {temperature:.0f} K")
print(f"Barrier: {barrier} eV; oxide: {oxide_nm:.0f} nm")
print(f"Permittivities: {perm}, oxide {perm_oxide}, fast {perm_inf}")
print(f"Acceptors: {acceptors_cm3:.0e} cm^-3; "
      f"electrons: {sheet_cm2:.0e} cm^-2")
print(f"Gap: {gap} eV; phonon: {phonon} eV")
print(f"Mobility: {mobility_cm2:.0f} cm2/Vs; "
      f"mass spread: {100 * mass_spread:.0f} %")
print(f"Energy scale E0: {E0:.5f} eV; length l: {length:.3f} nm")
for n in range(6):
    wkb = E0 * (1.5 * pi * (n + 0.75))**(2 / 3)
    print(f"Level {n + 1}: {levels[n]:.4f} eV; "
          f"leading phase rule {wkb:.4f} eV")
print(f"Counting energy: {energy:.2f} eV; eps = {eps:.3f}")
print(f"Staircase count: {stair}")
print(f"Classical count: {count0:.3f}")
print(f"Classical count minus 1/4: {count0 - 0.25:.3f}")
print(f"With next term: {count1:.3f}")
print(f"Gaussian average, width {width} eV: {averaged:.3f}")
print(f"Curvature bias of that average: {window_bias:.4f}")
print(f"Level density: {density:.2f} per eV")
print(f"Energy worth a quarter level: {0.25 / density:.4f} eV")
print("NEGLECTED EFFECTS (change of count)")
print(f"Wall penetration: {change_wall:+.3f}")
print(f"Depletion curvature: {change_bent:+.3f} "
      f"(from levels {bent_found:+.3f})")
print(f"Channel charge as uniform extra field: {change_charge:+.3f}")
print(f"Nonparabolic band: {change_band:+.3f}")
print(f"Mass anisotropy: +/-{change_mass:.3f}")
print(f"Polaron, slow-electron mass throughout: {change_polaron:+.3f} "
      f"(coupling {coupling:.2f})")
print(f"Image force (static, at mean distance): {change_image:+.4f}")
print(f"Depletion width: {depletion:.0f} nm; bending: {bending:.2f} eV")
print(f"log10 transmission at counting energy: {-action / np.log(10):.0f}")
print(f"Breakdown field (rough {breakdown_MVcm:.0f} MV/cm) / field: "
      f"{breakdown_MVcm / field_MVcm:.0f}")
print(f"Thermal energy: {thermal:.4f} eV")
print(f"Sheet density/(2D states x kT): {filling:.4f}")
print(f"Thermal-electron broadening hbar/tau: {broadening:.3f} eV")
print("all assertions hold")
```

It prints:

```
GENERAL TESTS (scaled units)
Max count error of phase series, eps>=10: 1.2e-06
eps=30, sigma=0.6: average-classical -0.2450, bias 0.0052
eps=100, sigma=0.4: average-classical -0.2488, bias 0.0013
Ripple eps=50 sigma=0.15: 0.0341, formula 0.0335
Mirror well, odd constant: -0.249
Mirror well, even constant: 0.251
Heat trace minus classical, t=0.1: -0.24632
Heat trace formula, t=0.1: -0.24628
Image-term integral: -0.25000
GA2O3 EXAMPLE (rough inputs)
Mass 0.28 m_e, oxide mass 0.25 m_e
Field: 0.3 MV/cm; temperature: 300 K
Barrier: 1.5 eV; oxide: 20 nm
Permittivities: 10.0, oxide 9.0, fast 3.6
Acceptors: 1e+17 cm^-3; electrons: 2e+10 cm^-2
Gap: 4.8 eV; phonon: 0.044 eV
Mobility: 100 cm2/Vs; mass spread: 5 %
Energy scale E0: 0.04966 eV; length l: 1.655 nm
Level 1: 0.1161 eV; leading phase rule 0.1152 eV
Level 2: 0.2030 eV; leading phase rule 0.2027 eV
Level 3: 0.2741 eV; leading phase rule 0.2740 eV
Level 4: 0.3370 eV; leading phase rule 0.3369 eV
Level 5: 0.3945 eV; leading phase rule 0.3944 eV
Level 6: 0.4481 eV; leading phase rule 0.4480 eV
Counting energy: 0.40 eV; eps = 8.055
Staircase count: 5
Classical count: 4.851
Classical count minus 1/4: 4.601
With next term: 4.600
Gaussian average, width 0.035 eV: 4.614
Curvature bias of that average: 0.0139
Level density: 18.19 per eV
Energy worth a quarter level: 0.0137 eV
NEGLECTED EFFECTS (change of count)
Wall penetration: +0.165
Depletion curvature: +0.168 (from levels +0.171)
Channel charge as uniform extra field: -0.058
Nonparabolic band: +0.062
Mass anisotropy: +/-0.120
Polaron, slow-electron mass throughout: +0.628 (coupling 1.65)
Image force (static, at mean distance): -0.0039
Depletion width: 166 nm; bending: 2.49 eV
log10 transmission at counting energy: -39
Breakdown field (rough 8 MV/cm) / field: 27
Thermal energy: 0.0259 eV
Sheet density/(2D states x kT): 0.0066
Thermal-electron broadening hbar/tau: 0.041 eV
all assertions hold
```
